# Why hot GaN becomes visible to a 400 nm pyrometer

**Why can a pyrometer working near 400 nm sense a sufficiently thick GaN layer at 1300 K, although GaN at room temperature is nearly transparent at that wavelength?**

A pyrometer measures thermal light and converts its radiance into a temperature. A layer contributes to that light only as far as it absorbs at the same wavelength. The question is therefore what heating does to the absorption of GaN at 400 nm, and how thick the layer must then be to hide what lies behind it.

## Emission requires absorption

Take GaN on a transparent sapphire wafer, above an opaque susceptor, viewed along the normal. Along a ray inside the layer the spectral radiance \(I\) changes by absorption and emission:

\[
\frac{dI}{ds}=-\alpha I+j .
\]

Here \(\alpha\) is the net absorption coefficient, with stimulated emission already subtracted, and \(j\) is the spontaneous source. In full equilibrium at temperature \(T\), the radiance inside a medium of refractive index \(n\) is \(n^2B(T)\), where \(B\) is the Planck radiance in vacuum. It does not vary along the ray, so \(dI/ds=0\) and

\[
j=\alpha n^2B(T).
\]

The source depends on the local material and its temperature. If the layer is in local thermal equilibrium, this relation still holds when the surroundings have another temperature. With \(u=I/n^2\),

\[
\frac{du}{ds}=\alpha\,[B(T)-u].
\]

The difference \(u-B\) decays as \(e^{-\alpha s}\). After one pass through a uniform layer of thickness \(d\),

\[
u(d)=t\,u(0)+(1-t)B(T),\qquad t=e^{-\alpha d}.
\]

The layer's own emission is \((1-t)B\), and \(1-t\) is its one-pass absorptance. A transparent layer, \(t=1\), emits nothing at this wavelength however hot it is. At the surface, refraction spreads the rays so that \(I/n^2\) carries over into air, apart from the transmission factor \(1-R\). The factor \(n^2\) thus drops out of the measured radiance.

## What the pyrometer receives

Let the susceptor have temperature \(T_s\), emissivity \(e\) and specular reflectance \(1-e\). Reflections at the sapphire surfaces are neglected, intensities are added without interference, and no light enters from the chamber. Write \(B=B(T)\) and \(B_s=B(T_s)\).

Let \(U\) be the upward value of \(u\) just below the GaN surface. The surface sends \(RU\) back down. At the bottom of the layer the downward value is

\[
V=tRU+(1-t)B .
\]

The susceptor returns \(eB_s+(1-e)V\), which then crosses the layer:

\[
U=t\,[eB_s+(1-e)V]+(1-t)B .
\]

Inserting \(V\) and collecting the terms in \(U\) gives

\[
U\,[1-(1-e)Rt^2]=etB_s+(1-t)[1+(1-e)t]B .
\]

The emerging radiance is \(L=(1-R)U=w_lB+w_sB_s\), with

\[
w_l=\frac{(1-R)(1-t)[1+(1-e)t]}{1-(1-e)Rt^2},\qquad
w_s=\frac{(1-R)et}{1-(1-e)Rt^2}.
\]

These weights are also absorptances, as Kirchhoff's law demands. Follow a ray entering from outside. A fraction \(1-R\) gets in. On the way down the layer takes \(1-t\) of it and the susceptor takes \(et\). The reflected part \((1-e)t\) loses a fraction \(1-t\) in the layer on the way up. A part \((1-e)t^2\) reaches the surface, where \(R\) of it starts another round. The geometric series over rounds supplies the common denominator, and the sums are \(w_l\) and \(w_s\).

Two limits show what is at stake:

\[
t\to0:\quad L=(1-R)B(T),\qquad
t\to1:\quad L=\frac{(1-R)e}{1-(1-e)R}\,B(T_s).
\]

The opaque layer reports its own temperature with emissivity \(1-R\). The transparent layer reports the susceptor.

## Why the gap narrows

At 400 nm the photon energy is \(E=hc/\lambda=3.100\) eV. In this part of the spectrum, strong absorption in GaN requires a photon that can lift an electron across the band gap \(E_g\), so the position of \(E_g\) relative to 3.100 eV matters.

The atoms vibrate slowly compared with an optical transition, which therefore sees the gap at a momentary lattice displacement \(x\). Represent the many vibrations by one effective oscillator of mass \(M\) and frequency \(\omega\), and expand the gap:

\[
E_g(x)=\bar E+b_1x-bx^2 .
\]

In a harmonic oscillator \(\langle x\rangle=0\), so the linear term broadens the edge without moving its mean. The quadratic term moves it. Half of the oscillator's mean energy is potential energy:

\[
\tfrac12M\omega^2\langle x^2\rangle=\tfrac12\hbar\omega\left(\bar n+\tfrac12\right),
\qquad \bar n=\frac{1}{e^{\Theta/T}-1},
\]

where \(\Theta=\hbar\omega/k_B\). Hence \(\langle x^2\rangle=(\hbar/M\omega)(\bar n+\tfrac12)\). Define \(2a=b\hbar/(M\omega)\) and \(E_0=\bar E-a\), which includes the zero-point shift. The mean gap is then

\[
E_g(T)=\bar E-2a\left(\bar n+\tfrac12\right)=E_0-\frac{2a}{e^{\Theta/T}-1}.
\]

The oscillator argument gives the temperature dependence. It does not give the sign of \(b\): that the gap of GaN shrinks on heating is an empirical input, expressed by \(a>0\). The fitted \(a\) also absorbs the effect of thermal expansion, on the approximation that it follows the same phonon population.

For \(T\gg\Theta\), \(\bar n\approx T/\Theta-\tfrac12\), and the gap falls linearly with slope \(-2a/\Theta\). Take the rough values \(E_0=3.50\) eV, \(a=0.110\) eV and \(\Theta=400\) K. The limiting slope is \(-0.220/400\) eV/K, or \(-0.55\) meV/K. The full formula gives

\[
E_g(300\ \mathrm K)=3.50-\frac{0.220}{e^{1.333}-1}=3.421\ \mathrm{eV},
\]
\[
E_g(1300\ \mathrm K)=3.50-\frac{0.220}{e^{0.3077}-1}=2.889\ \mathrm{eV}.
\]

The gap has narrowed by 0.532 eV, and the absorption edge has moved from 362 to 429 nm. The 400 nm photon, which was 0.322 eV short of the gap, now exceeds it by 0.210 eV.

The crossing temperature \(T^*\) follows from \(E_g(T^*)=E\). Rearranging gives \(e^{\Theta/T^*}-1=2a/(E_0-E)\), so

\[
T^*=\frac{\Theta}{\ln[1+2a/(E_0-E)]}=\frac{400\ \mathrm K}{\ln(1+0.220/0.400)}\approx913\ \mathrm K .
\]

In this sharp-edge model, interband absorption at 400 nm begins there. In the same model, opacity of a thin layer needs a higher temperature, because the square-root absorption derived below grows from zero. The electron-hole attraction and thermal broadening change this onset in real GaN.

## How strongly the hot layer absorbs

GaN has a direct gap: an electron can go from the valence to the conduction band with almost unchanged wave vector \(k\). For parabolic bands with reduced mass \(\mu\), the transition energy above the gap is

\[
\Delta=E-E_g=\frac{\hbar^2k^2}{2\mu}.
\]

The number of allowed \(k\) values per volume, for one spin, inside a sphere of radius \(k\) is

\[
N=\frac{1}{(2\pi)^3}\frac{4\pi k^3}{3}=\frac{k^3}{6\pi^2}
=\frac{1}{6\pi^2}\left(\frac{2\mu\Delta}{\hbar^2}\right)^{3/2}.
\]

Its derivative is the density of transitions:

\[
\frac{dN}{d\Delta}=\frac{1}{4\pi^2}\left(\frac{2\mu}{\hbar^2}\right)^{3/2}\sqrt{\Delta}.
\]

If the attraction between electron and hole is neglected and the transition strength is taken as constant over this small energy range, \(\alpha\) follows the same square root:

\[
\alpha=C\sqrt{E-E_g}\quad(E>E_g).
\]

The neglected attraction raises the absorption above the edge, most strongly close to it, so the real onset is steeper than this square root. The formula serves here as a rough estimate.

As a test of the density, transitions were counted in a cosine band pair at 0.05 and 0.20 hopping energies above the edge. The counts agreed with the parabolic formula to within 4 percent.

The rough value \(C=1.0\times10^5\ \mathrm{cm^{-1}\,eV^{-1/2}}\) gives

\[
\alpha(1300\ \mathrm K)=1.0\times10^5\sqrt{0.210}\approx4.6\times10^4\ \mathrm{cm^{-1}} .
\]

The absorption length \(1/\alpha\) is 0.218 µm. A 2.0 µm layer contains about nine such lengths and transmits \(t\approx1.0\times10^{-4}\). At room temperature the sharp-edge model gives no absorption at all. Even if defects contribute a rough \(100\ \mathrm{cm^{-1}}\), the same layer absorbs only 2.0 percent in one pass.

The value of \(C\) is about what free electron-hole pairs give. The unscreened attraction, with an exciton binding energy of 20 to 25 meV, multiplies \(\alpha\) at 0.210 eV above the gap by 2.3 to 2.5 and turns the onset into a step of about \(10^5\ \mathrm{cm^{-1}}\). The thickness found below for a 1 K error would then fall from 0.84 to about 0.35 µm. Free carriers screen the attraction partly, so these thicknesses are uncertain by about a factor of two, and the square-root estimate is the cautious one.

## How thick is sufficiently thick?

The instrument is set to emissivity \(1-R\) and reports \(T_r\), defined by \(L=(1-R)B(T_r)\). With \(c_2=hc/k_B\), the exponent \(c_2/(\lambda T)\) is about 27.7 at 400 nm and 1300 K. The Planck function is then very nearly proportional to \(e^{-c_2/(\lambda T)}\), so

\[
\frac{d\ln B}{dT}=\frac{c_2}{\lambda T^2}=2.13\ \text{percent per K}.
\]

Let \(r=B_s/B\). Dividing the received radiance by that of an opaque layer gives

\[
\frac{L}{(1-R)B}=\frac{(1-t)[1+(1-e)t]+ert}{1-(1-e)Rt^2}
=\frac{1+e(r-1)t-(1-e)t^2}{1-(1-e)Rt^2}.
\]

For small \(t\) the excess over one is \(e(r-1)t\) to first order. Dividing it by the logarithmic sensitivity gives the reading error:

\[
\delta T=T_r-T\approx\frac{\lambda T^2}{c_2}\,e(r-1)\,t .
\]

Setting \(t=e^{-\alpha d}\) and solving for the thickness, for a hotter susceptor,

\[
d\approx\frac1\alpha\ln\left[\frac{\lambda T^2e(r-1)}{c_2\,\delta T}\right].
\]

The formula requires \(t\ll1\), so the bracket must be well above one. If layer and susceptor have equal temperatures, \(r=1\) and the first-order error vanishes. The remaining relative radiance error is \(-(1-e)(1-R)t^2\) to second order. For the values used below, a 1 K error then needs only 0.22 µm. A susceptor a few kelvin hotter needs even less, 0.06 µm at 5 K, because the first-order excess and the second-order deficit partly cancel. A colder susceptor, or one hotter by about 8 K or more, needs more thickness than the equal-temperature case.

Take a layer at 1300 K above a susceptor at 1340 K with \(e=0.8\). The rough GaN index 2.7 gives

\[
R=\left(\frac{2.7-1}{2.7+1}\right)^2=0.211,
\]

and an opaque emissivity of 0.789. The hotter susceptor is favoured by \(r=2.284\), since short-wave radiance rises steeply with temperature. For a 1 K error,

\[
d\approx0.218\ \mu\mathrm m\times
\ln\left[\frac{0.8\times1.284}{0.0213}\right]
\approx0.84\ \mu\mathrm m .
\]

Root finding with the full weights also gives 0.84 µm. With all temperatures and optical constants held fixed, the reading changes with thickness as follows:

| Thickness (µm) | Reading (K) |
|---:|---:|
| 0 | 1331.1 |
| 0.2 | 1315.6 |
| 0.5 | 1304.6 |
| 1.0 | 1300.5 |
| 2.0 | 1300.0 |

The first reading is below 1340 K because the instrument assumes emissivity 0.789, while the susceptor seen through a transparent layer has weight 0.659. This row is the limit \(t\to1\) with the GaN surface reflection kept. Including interference in the film and the reflections of polished sapphire of index 1.8 changes the thin rows by about 3 K, to 1334 K for bare sapphire and 1313 K at 0.2 µm, while the thickness for a 1 K error stays near 0.83 µm. As the layer thickens, its own emission replaces the susceptor's light. At 2.0 µm the pyrometer senses the GaN, mainly its top few tenths of a micrometre.

## Is narrowing really the cause?

Heating also blurs the absorption edge, and this could make the layer absorb without any shift of the gap. To separate the effects, hold the gap at its 300 K value and describe the blurred edge by an exponential tail,

\[
\alpha=\alpha_e\exp\left[-\frac{E_g-E}{E_U}\right],\qquad
\alpha_e=5\times10^4\ \mathrm{cm^{-1}} .
\]

Let the tail energy \(E_U\) grow in proportion to \(\langle x^2\rangle\), a modelling assumption. A tail of 20 meV at 300 K becomes 76 meV at 1300 K. The 2.0 µm layer then absorbs 13.8 percent in one pass, and the reading is 1328 K. A broader tail, 30 meV at 300 K and 115 meV when hot, gives 45.3 percent and 1320 K.

Broadening alone thus makes a partial emitter for these tails, and most of the received light still comes from the susceptor. With the gap allowed to narrow, the one-pass absorptance exceeds 99.9 percent. In this model, narrowing is what turns the 2.0 µm layer opaque. With the gap frozen, a 1 K error would require a layer of about 52 µm for the first tail and 13 µm for the second, instead of 0.84 µm.

The conclusion does not hang on the precise hot gap. With \(C\) and the temperatures fixed, the 2.0 µm layer keeps its error below 1 K as long as the gap at 1300 K is below 3.062 eV. The Varshni form \(E_g=3.50\ \mathrm{eV}-0.9\ \mathrm{meV\,K^{-1}}\,T^2/(T+800\ \mathrm K)\), with rough parameters that give nearly the same gap at 300 K, predicts 2.776 eV at 1300 K. Absorption then rises to \(5.7\times10^4\ \mathrm{cm^{-1}}\), and the required thickness falls.

## Is there enough light?

Opacity permits emission, but the Planck function sets its amount. At 400 nm it is \(1.12\times10^{-5}\ \mathrm{W\,m^{-2}\,sr^{-1}\,nm^{-1}}\) at 1300 K and about \(10^{-45}\) in the same unit at 300 K. A cold layer would give no usable thermal signal even if it were black.

Suppose the pyrometer views a spot 5 mm wide through a lens 25 mm wide at 300 mm, with a 10 nm filter. The product of spot area and solid angle is

\[
\pi(2.5\ \mathrm{mm})^2\times\frac{\pi(12.5\ \mathrm{mm})^2}{(300\ \mathrm{mm})^2}
=1.07\times10^{-7}\ \mathrm{m^2\,sr}.
\]

Multiplying by emissivity, radiance and filter width gives

\[
P=0.789\times1.12\times10^{-5}\times1.07\times10^{-7}\times10
\approx9.5\times10^{-12}\ \mathrm W .
\]

At 10 percent overall efficiency this yields \(1.9\times10^5\) counts in 0.1 s. The relative shot noise is \(1/\sqrt{1.9\times10^5}=0.23\) percent. Divided by 2.13 percent per K, it corresponds to 0.11 K. The signal is weak but usable if detector background and stray light are kept small. The filter must also block longer wavelengths strongly: a black body at 1300 K emits about \(2.5\times10^4\) times more photons from 430 to 650 nm than in the passband. For a detector equally sensitive there, a 1 K error requires a leak below about \(10^{-6}\).

## What changes in a reactor

A GaN layer a few micrometres thick on sapphire, near 1300 K, is a realistic growth case. The gap parameters, \(C\) and the indices are rough typical values; the 40 K offset and the susceptor emissivity are chosen round numbers. The assumption of a cold chamber can fail in a reactor: light from hot parts facing the wafer, reflected by the GaN, adds to \(L\) and raises the reading by an amount that depends on the temperature of those parts and on the geometry. An index 0.1 higher than assumed lowers the reading by 0.80 K, because the true emissivity is smaller. Treating the 10 nm filter as a single wavelength raises it by 0.56 K for a detector of power, and by 0.62 K for one that counts photons, unless calibration removes the shift.

Two other neglected effects, band filling and the temperature drop across the layer, are small here. At a doping of \(5\times10^{18}\ \mathrm{cm^{-3}}\), with rough electron and hole masses of 0.2 and 1.0 free-electron masses, about 5 percent of the relevant conduction states are filled, which weakens absorption by about that fraction. At \(2\times10^{19}\ \mathrm{cm^{-3}}\) the filling exceeds 20 percent. A heat flux equal to black-body emission at 1300 K, with a rough conductivity of 30 W/(m K), produces a drop of about 0.01 K across the layer.

Interference shows a further consequence of opacity. For GaN on thick sapphire, varying the thickness from 1.9 to 2.1 µm leaves the calculated reflectance at 400 nm near 0.212, since light returning from the lower interface is absorbed. At 950 nm, with a rough index of 2.4, a sapphire index of 1.8 and no absorption, it swings between 0.082 and 0.274; a sapphire index of 1.756 widens this to 0.075 and 0.284. A pyrometer there looks through the GaN, and the growing film modulates the susceptor light it receives.

The numerical output printed below lists the main values for this example.

## Values computed for the example and the checks

```
Photon energy at 400 nm: 3.100 eV
Gap inputs: E0 3.50 eV, a 0.110 eV, Theta 400 K
Gap at 300 K: 3.421 eV; edge 362 nm
Gap at 1300 K: 2.889 eV; edge 429 nm
Narrowing from 300 to 1300 K: 0.532 eV
Photon minus gap at 300 K: -0.322 eV
Photon minus gap at 1300 K: 0.210 eV
Gap equals photon energy at: 913 K
Absorption constant C: 1.0e+05 cm^-1 eV^-1/2
Absorption at 1300 K: 4.59e+04 cm^-1
Absorption length at 1300 K: 0.218 um
Layer thickness: 2.0 um; transmission 1.04e-04
Cold layer, rough 100 cm^-1 defect absorption: one-pass absorptance 0.020
GaN index 2.7; R 0.211; opaque emissivity 0.789
Layer 1300 K; susceptor 1340 K, emissivity 0.8
Susceptor/layer Planck ratio: 2.284
Sensitivity: 2.13 percent per K
d 0.0 um: layer weight 0.0000, susceptor weight 0.6589, reading 1331.07 K
d 0.1 um: layer weight 0.3324, susceptor weight 0.4059, reading 1322.36 K
d 0.2 um: layer weight 0.5149, susceptor weight 0.2540, reading 1315.59 K
d 0.5 um: layer weight 0.7239, susceptor weight 0.0638, reading 1304.59 K
d 1.0 um: layer weight 0.7824, susceptor weight 0.0064, reading 1300.49 K
d 2.0 um: layer weight 0.7888, susceptor weight 0.0001, reading 1300.01 K
Thickness for 1 K error: formula 0.845 um, full model 0.843 um
Planck radiance at 1300 K: 1.12e-05 W/(m2 sr nm)
Planck radiance at 300 K: 9.9e-46 W/(m2 sr nm)
Optics: spot 5 mm, lens 25 mm at 300 mm, filter 10 nm
Collected power: 9.46e-12 W
Counts in 0.1 s at 10 percent efficiency: 1.91e+05
Shot-noise temperature error: 0.11 K
Varshni gap: 300 K 3.426 eV, 1300 K 2.776 eV
Absorption with Varshni gap: 5.69e+04 cm^-1
Frozen 300 K gap, broadened edge (edge absorption 5e4 cm^-1):
  tail 20 meV at 300 K, 76 meV hot: 741 cm^-1, absorptance 0.138, reading 1328.0 K
  tail 30 meV at 300 K, 115 meV hot: 3016 cm^-1, absorptance 0.453, reading 1320.0 K
Largest hot gap for 1 K error at 2 um: 3.062 eV
Reflectance range, 1.9-2.1 um, 400 nm: 0.21231 to 0.21235
Reflectance range, 1.9-2.1 um, 950 nm (index 2.4): 0.082 to 0.274
Reading change if index is 0.1 higher: -0.80 K
Uncorrected 10 nm filter error: 0.56 K
Electron filling at doping 5e+18 cm^-3: 0.049
Temperature drop across layer, flux 1.62e+05 W/m2, 30 W/(m K): 0.0108 K
```
